# Decay of gap states in a symmetric two-band model: a program that tests the result

```python
"""Evanescent decay of gap states in a symmetric two-band model.

Result under test: for bands E^2 = D^2 + (hbar v k)^2 (E from midgap, D = half gap)
a bound state in the gap decays as exp(-kappa |x|), where
    kappa = sqrt(D^2 - E^2) / (hbar v),
largest at midgap and equal to sqrt(2 m depth)/hbar near an edge, m = D / v^2.
Example: (17,0) carbon nanotube, nearest-neighbour pi tight binding.
Units: eV and nm. Hopping, bond length, overlap, permittivity are rough values.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import minimize_scalar
from scipy.sparse import coo_matrix, identity
from scipy.sparse.linalg import splu
from scipy.spatial import cKDTree

n_tube = 17
hop = 2.7            # eV
bond = 0.142         # nm
period = 1.5 * bond  # axial repeat of the alternating chain
hbar2_over_me = sc.hbar**2 / (sc.m_e * sc.e) * 1e18      # eV nm^2
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9        # eV nm
diameter = n_tube * np.sqrt(3) * bond / np.pi

# Subbands: axial hopping alternates with an effective ring hopping.
ring_hops = 2 * hop * np.abs(np.cos(np.pi * np.arange(n_tube // 2 + 1) / n_tube))
order = np.argsort(np.abs(ring_hops - hop))
hop_ring, hop_next = ring_hops[order[0]], ring_hops[order[1]]


def upper_band(k):
    f = -(hop_ring + hop * np.exp(1j * k * period))
    return np.linalg.eigvalsh(np.array([[0, f], [np.conj(f), 0]]))[1]


k_edge = np.pi / period
half_gap = upper_band(k_edge)
gap = 2 * half_gap
dk = 0.002
curvature = (upper_band(k_edge + dk) + upper_band(k_edge - dk)
             - 2 * half_gap) / dk**2                      # hbar^2 / m
mass = hbar2_over_me / curvature
hbar_v = np.sqrt(half_gap * curvature)
assert abs(hbar_v / (period * np.sqrt(hop * hop_ring)) - 1) < 1e-4


def kappa_two(energy):
    return np.sqrt(half_gap**2 - energy**2) / hbar_v


def kappa_one(depth):
    return np.sqrt(2 * depth / curvature)


def kappa_chain(energy, t1, t2):
    return np.arccosh((t1**2 + t2**2 - energy**2) / (2 * t1 * t2)) / period


print(f"tube diameter {diameter:.3f} nm; hopping {hop} eV; bond {bond} nm")
print(f"chain hoppings {hop:.4f} and {hop_ring:.4f} eV; period {period:.4f} nm")
print(f"gap Eg {gap:.4f} eV; half gap {half_gap:.4f} eV")
print(f"edge mass {mass:.4f} m_e; hbar*v {hbar_v:.4f} eV nm")
print(f"velocity v {hbar_v * sc.e * 1e-9 / sc.hbar:.3e} m/s")
print(f"midgap kappa {kappa_two(0):.4f} 1/nm; length {1 / kappa_two(0):.3f} nm")


# Tails of defect states found by diagonalizing a long chain with one altered site.
def defect_state(strength, cells=1000):
    onsite = np.zeros(2 * cells)
    centre = cells // 2
    onsite[2 * centre] = strength
    links = np.full(2 * cells - 1, -hop)
    links[1::2] = -hop_ring
    inside = half_gap * (1 - 1e-6)
    levels, vectors = eigh_tridiagonal(onsite, links, select='v',
                                       select_range=(-inside, inside))
    assert len(levels) == 1
    cell = np.arange(15, 61)
    amplitude = np.abs(vectors[0::2, 0][centre + cell])
    return levels[0], -np.polyfit(cell * period, np.log(amplitude), 1)[0]


print("defect states of the chain: strength eV, E eV, tail and formula 1/nm")
found = {}
for strength in (1.0, 3.0, 10.0, 40.0, -3.0, -10.0):
    level, tail = defect_state(strength)
    found[strength] = (level, tail)
    assert abs(tail / kappa_two(level) - 1) < 2e-3
    print(f"  U {strength:6.1f}  E {level:8.4f}  tail {tail:.4f}"
          f"  formula {kappa_two(level):.4f}")
rising = [found[u] for u in (1.0, 3.0, 10.0, 40.0)]
assert all(abs(p[0]) > abs(q[0]) and p[1] < q[1]
           for p, q in zip(rising, rising[1:]))
for u in (3.0, 10.0):
    assert abs(found[u][0] + found[-u][0]) < 1e-8
    assert abs(found[u][1] / found[-u][1] - 1) < 1e-5

# Near the edge: one-band rate, and the size of its first correction.
level, tail = found[1.0]
shallow_depth = half_gap - abs(level)
shortfall = 1 - tail / kappa_one(shallow_depth)
assert abs(shortfall / (shallow_depth / (2 * gap)) - 1) < 0.05
print(f"U 1 state: depth {1e3 * shallow_depth:.3f} meV; tail below one-band rate"
      f" by {100 * shortfall:.3f} %")
print(f"  predicted depth/(2 Eg) {100 * shallow_depth / (2 * gap):.3f} %")


# Whole tube from atomic positions: decay of the resolvent away from one atom.
def tube_hamiltonian(rows):
    width = np.sqrt(3) * bond
    box = np.array([n_tube * width, rows * period])
    places = []
    for row in range(rows):
        start = (0.1 + 0.5 * (row % 2)) * width
        for shift, rise in ((0.0, 0.0), (0.5 * width, 0.5 * bond)):
            x = start + shift + width * np.arange(n_tube)
            y = np.full(n_tube, row * period + rise + 0.1 * bond)
            places.append(np.column_stack((x, y)))
    points = np.mod(np.vstack(places), box)
    pairs = cKDTree(points, boxsize=box).query_pairs(1.05 * bond,
                                                     output_type='ndarray')
    size = len(points)
    assert len(pairs) == 3 * size // 2
    i, j = pairs.T
    matrix = coo_matrix((np.full(len(i), -hop), (i, j)), shape=(size, size))
    return (matrix + matrix.T).tocsc()


def tube_decay(matrix, rows, energy):
    # Inside the gap H^2 - E^2 is positive definite, so elimination with diagonal
    # pivots is stable; (E - H)^-1 = -(E + H) (H^2 - E^2)^-1.
    size = matrix.shape[0]
    source = np.zeros(size)
    source[0] = 1
    squared = (matrix @ matrix - energy**2 * identity(size)).tocsc()
    factor = splu(squared, permc_spec='MMD_AT_PLUS_A', diag_pivot_thresh=0.0,
                  options=dict(SymmetricMode=True))
    inner = factor.solve(source)
    response = -(energy * inner + matrix @ inner)
    residual = energy * response - matrix @ response - source
    assert np.max(np.abs(residual)) < 1e-10
    weight = (response.reshape(rows, 2 * n_tube)**2).sum(axis=1)
    row = np.arange(round(12 / period), round(20 / period))
    both_sides = weight[row] + weight[rows - row]
    return -0.5 * np.polyfit(row * period, np.log(both_sides), 1)[0]


short_rows, long_rows = 360, 540
short_tube, long_tube = tube_hamiltonian(short_rows), tube_hamiltonian(long_rows)
print("depth eV: two-band, one-band, full-tube kappa 1/nm; two-band length nm")
previous, worst_shift = 0.0, 0.0
for depth in (0.02, 0.05, 0.15, half_gap):
    energy = half_gap - depth
    full = tube_decay(long_tube, long_rows, energy)
    shift = abs(tube_decay(short_tube, short_rows, energy) / full - 1)
    worst_shift = max(worst_shift, shift)
    two, one = kappa_two(energy), kappa_one(depth)
    print(f"  {depth:.4f}: {two:.4f}  {one:.4f}  {full:.4f}; {1 / two:.3f}"
          f"; one/two {one / two:.4f}")
    assert abs(full / two - 1) < 3e-3
    assert full > previous
    previous = full
assert worst_shift < 5e-3
print(f"tube cell {short_rows * period:.1f} -> {long_rows * period:.1f} nm:"
      f" largest kappa shift {100 * worst_shift:.4f} %")


# Spurious bandwidth of a defect repeated in supercells.
def defect_width(strength, cells):
    levels = []
    for phase in (1.0, -1.0):
        h = np.zeros((2 * cells, 2 * cells))
        h[0, 0] = strength
        for c in range(cells):
            a, b, nxt = 2 * c, 2 * c + 1, (2 * c + 2) % (2 * cells)
            h[a, b] = h[b, a] = -hop
            h[b, nxt] = h[nxt, b] = -hop_ring * (phase if nxt == 0 else 1.0)
        levels.append(np.linalg.eigvalsh(h)[cells - 1])
    return abs(levels[0] - levels[1])


print("supercell defect bandwidth, diagonalized and formula, meV")
for strength in (3.0, 10.0):
    level = found[strength][0]
    widths = {}
    for cells in (50, 100, 130):
        length = cells * period
        widths[cells] = defect_width(strength, cells)
        formula = (4 * abs(level) * (1 - (level / half_gap)**2)
                   * np.exp(-kappa_two(level) * length))
        print(f"  U {strength:4.1f} L {length:6.2f} nm:"
              f" {1e3 * widths[cells]:.4e}  {1e3 * formula:.4e}")
    assert abs(widths[130] / formula - 1) < 0.03
    slope = np.log(widths[100] / widths[130]) / (30 * period)
    assert abs(slope / kappa_two(level) - 1) < 0.01
    print(f"    rate from widths {slope:.4f} 1/nm; kappa {kappa_two(level):.4f}")

# Sizes of neglected effects.
print("neglected effects:")
lattice = kappa_chain(0.0, hop, hop_ring)
print(f"  lattice nonlinearity at midgap {100 * (lattice / kappa_two(0) - 1):.4f} %")
print(f"  next subband midgap kappa {kappa_chain(0.0, hop, hop_next):.4f} 1/nm")

overlap = 0.13
difference = hop - hop_ring
edges = eigh(np.array([[0, -difference], [-difference, 0]]),
             np.array([[1, overlap * difference / hop],
                       [overlap * difference / hop, 1]]), eigvals_only=True)


def minus_kappa_overlap(energy):
    scale = 1 + overlap * energy / hop
    return -kappa_chain(energy, hop * scale, hop_ring * scale)


fastest = minimize_scalar(minus_kappa_overlap, bounds=(-0.2, 0.2),
                          method='bounded', options={'xatol': 1e-9}).x
displacement = fastest - edges.mean()
assert abs(fastest) < 1e-4 and abs(displacement) > 1e-3
print(f"  overlap {overlap}: fastest decay minus midgap {1e3 * displacement:.2f} meV")

tilted_gap = 2 * abs(hop - hop_ring * np.cos(np.pi / n_tube))
print(f"  cosine factor of orbital tilt, without along-bond coupling, changes gap by {tilted_gap - gap:.3f} eV")
permittivity = 4.0
scale = coulomb / (permittivity * diameter)
print(f"  Coulomb scale at permittivity {permittivity}: {scale:.3f} eV,"
      f" {100 * scale / gap:.0f} % of gap")
print(f"  charged defect: potential equals 20 meV at"
      f" {coulomb / (permittivity * 0.02):.1f} nm")

field = 0.01  # V/nm, equal to 0.1 MV/cm
reach = half_gap / field
exponent = quad(lambda x: 2 * np.sqrt(max(half_gap**2 - (field * x)**2, 0.0))
                / hbar_v, -reach, reach)[0]
assert abs(exponent / (np.pi * half_gap**2 / (hbar_v * field)) - 1) < 1e-6
print(f"  field {10 * field:.1f} MV/cm: drop over midgap decay length"
      f" {1e3 * field / kappa_two(0):.1f} meV")
print(f"  interband tunnelling exponent {exponent:.1f}, factor {np.exp(-exponent):.1e}")
print(f"  kT at 300 K {1e3 * sc.k * 300 / sc.e:.2f} meV")
print("all good")
```

Printed output:

```
tube diameter 1.331 nm; hopping 2.7 eV; bond 0.142 nm
chain hoppings 2.7000 and 2.4070 eV; period 0.2130 nm
gap Eg 0.5860 eV; half gap 0.2930 eV
edge mass 0.0757 m_e; hbar*v 0.5430 eV nm
velocity v 8.250e+05 m/s
midgap kappa 0.5396 1/nm; length 1.853 nm
defect states of the chain: strength eV, E eV, tail and formula 1/nm
  U    1.0  E  -0.2875  tail 0.1039  formula 0.1039
  U    3.0  E  -0.2526  tail 0.2735  formula 0.2736
  U   10.0  E  -0.1332  tail 0.4804  formula 0.4806
  U   40.0  E  -0.0371  tail 0.5350  formula 0.5353
  U   -3.0  E   0.2526  tail 0.2735  formula 0.2736
  U  -10.0  E   0.1332  tail 0.4804  formula 0.4806
U 1 state: depth 5.478 meV; tail below one-band rate by 0.471 %
  predicted depth/(2 Eg) 0.467 %
depth eV: two-band, one-band, full-tube kappa 1/nm; two-band length nm
  0.0200: 0.1959  0.1994  0.1959; 5.103; one/two 1.0175
  0.0500: 0.3015  0.3152  0.3014; 3.317; one/two 1.0456
  0.1500: 0.4710  0.5460  0.4708; 2.123; one/two 1.1593
  0.2930: 0.5396  0.7631  0.5393; 1.853; one/two 1.4142
tube cell 76.7 -> 115.0 nm: largest kappa shift 0.0326 %
supercell defect bandwidth, diagonalized and formula, meV
  U  3.0 L  10.65 nm: 1.4935e+01  1.4095e+01
  U  3.0 L  21.30 nm: 7.6591e-01  7.6515e-01
  U  3.0 L  27.69 nm: 1.3328e-01  1.3322e-01
    rate from widths 0.2736 1/nm; kappa 0.2736
  U 10.0 L  10.65 nm: 2.5354e+00  2.5301e+00
  U 10.0 L  21.30 nm: 1.5202e-02  1.5142e-02
  U 10.0 L  27.69 nm: 7.0587e-04  7.0215e-04
    rate from widths 0.4804 1/nm; kappa 0.4806
neglected effects:
  lattice nonlinearity at midgap -0.0551 %
  next subband midgap kappa 0.8765 1/nm
  overlap 0.13: fastest decay minus midgap -4.13 meV
  cosine factor of orbital tilt, without along-bond coupling, changes gap by 0.082 eV
  Coulomb scale at permittivity 4.0: 0.270 eV, 46 % of gap
  charged defect: potential equals 20 meV at 18.0 nm
  field 0.1 MV/cm: drop over midgap decay length 18.5 meV
  interband tunnelling exponent 49.7, factor 2.7e-22
  kT at 300 K 25.85 meV
all good
```
